**Sternheimer pair against Casida energies in a one-dimensional Kohn-Sham model**

The program tests that the self-consistent Sternheimer equations at $e_n\pm z$ are singular at the Casida energies $\Omega$. Here $e_n$ are the occupied Kohn-Sham energies, $z$ is the complex drive frequency, and $\Omega^2$ are the eigenvalues of $\Delta^2+4\Delta^{1/2}K\Delta^{1/2}$, with $\Delta$ the empty-minus-occupied energy differences and $K$ the kernel matrix. For four electrons in an anharmonic well, it asserts that the five lowest zeros of the Sternheimer determinant match the Casida energies; the output shows a largest difference of $2.4\times10^{-13}$ hartree. It also asserts the two-component matrix equations, the strength sum, the irrelevance of occupied-occupied terms, and the linear vanishing of the screened matrix element near the lowest Kohn-Sham difference. A nonlinear real-time propagation after weak kicks is asserted to reproduce the Sternheimer polarizability within 0.2 percent at two complex frequencies. In a harmonic trap, the program asserts that all dipole strength lies at the trap frequency. It further asserts that a dark Casida mode leaves no pole in the dipole response, although the Sternheimer determinant changes sign there.

## Numerical check

```python
"""
Result under test: the self-consistent Sternheimer pair
    (H - e_n -+ z) phi_n^(+-) = -Q v1 phi_n,   v1 = v + f_Hxc n1,
    n1 = 2 sum_n phi_n (phi_n^+ + phi_n^-),
is singular exactly at the Casida energies Omega, where Omega^2 are the
eigenvalues of C = D^2 + 4 D^(1/2) K D^(1/2).
H, e_n, phi_n: ground-state Kohn-Sham Hamiltonian, energies, real orbitals.
Q: projector on empty orbitals; D: empty-minus-occupied energy differences;
K: matrix of the adiabatic kernel f_Hxc between orbital products.
Model: four electrons in one dimension, two doubly occupied orbitals.
Hartree atomic units. Orbital vectors hold phi(x_i)*sqrt(dx).
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import simpson
from scipy.optimize import brentq

HARTREE_EV = physical_constants["Hartree energy in eV"][0]
N_OCC = 2
N_EL = 2 * N_OCC
XC_STRENGTH = 0.5
dx = 0.25
x = dx * np.arange(-32, 33)
n_grid = len(x)
identity = np.eye(n_grid)

# Kinetic energy in the sinc basis, and soft-Coulomb repulsion.
separation = np.subtract.outer(np.arange(n_grid), np.arange(n_grid))
safe = np.where(separation == 0, 1, separation)
kinetic = np.where(separation == 0, np.pi**2 / 6,
                   (-1.0) ** np.abs(separation) / safe**2) / dx**2
repulsion = 1 / np.sqrt(np.subtract.outer(x, x) ** 2 + 1)


def hxc_potential(density):
    return dx * repulsion @ density - XC_STRENGTH * density / (1 + density)


def ground_state(v_ext):
    """Return H, energies, orbitals, density and the kernel matrix."""
    density = np.exp(-x**2 / 4)
    density *= N_EL / (dx * density.sum())
    for _ in range(1500):
        h = kinetic + np.diag(v_ext + hxc_potential(density))
        energy, orbital = np.linalg.eigh(h)
        new = 2 * (orbital[:, :N_OCC] ** 2).sum(axis=1) / dx
        error = np.max(np.abs(new - density))
        if error < 1e-11:
            break
        density = density + 0.15 * (new - density)
    assert error < 1e-11, "ground state not converged"
    kernel = dx * repulsion - np.diag(XC_STRENGTH / (1 + density) ** 2)
    return h, energy, orbital, density, kernel


def sternheimer_chi0(state, z, project=True):
    """Density response to a fixed potential, from linear solves only."""
    h, energy, orbital = state[:3]
    occ = orbital[:, :N_OCC]
    q = identity - occ @ occ.T if project else identity
    chi = 0
    for k in range(N_OCC):
        phi = orbital[:, k]
        for sign in (1, -1):
            solved = np.linalg.solve(
                h - (energy[k] + sign * z) * identity, q * phi[None, :])
            chi = chi - 2 / dx * phi[:, None] * solved
    return chi


def driven_response(state, z, v, project=True):
    """Self-consistent first-order density and total potential."""
    kernel = state[4]
    chi = sternheimer_chi0(state, z, project)
    n1 = np.linalg.solve(identity - chi @ kernel, chi @ v)
    return n1, v + kernel @ n1


def polarizability(state, z):
    return -dx * np.sum(x * driven_response(state, z, x)[0])


def casida(state):
    """Energy differences, kernel matrix, dipoles, Omega and strengths."""
    energy, orbital, kernel = state[1], state[2], state[4]
    gap = np.concatenate([energy[N_OCC:] - energy[k] for k in range(N_OCC)])
    product = np.hstack([orbital[:, N_OCC:] * orbital[:, [k]]
                         for k in range(N_OCC)])
    k_matrix = product.T @ kernel @ product / dx
    dipole = product.T @ x
    root = np.sqrt(gap)
    c_matrix = np.diag(gap**2) + 4 * root[:, None] * k_matrix * root
    squared, vectors = np.linalg.eigh(c_matrix)
    assert squared[0] > 0, "unstable ground state"
    strength = 4 * (vectors.T @ (root * dipole)) ** 2
    return gap, k_matrix, dipole, np.sqrt(squared), strength


def regular_determinant(state, gap, w):
    """det(1 - chi0 f_Hxc) with its Kohn-Sham poles multiplied out."""
    chi = sternheimer_chi0(state, w)
    return (np.linalg.det(identity - chi @ state[4])
            * np.prod(1 - (w / gap) ** 2))


# ---------------- anharmonic well: ground state and Casida ----------------
v_well = 0.05 * x**4 + 0.2 * x
well = ground_state(v_well)
h, energy, orbital, density, kernel = well
gap, k_matrix, dipole, omega, strength = casida(well)
assert abs(strength.sum() - N_EL) < 1e-6

# The full two-component matrix has the same energies as the reduced one.
a_matrix = np.diag(gap) + 2 * k_matrix
b_matrix = 2 * k_matrix
full = np.linalg.eigvals(np.block([[a_matrix, b_matrix],
                                   [-b_matrix, -a_matrix]]))
assert np.max(np.abs(full.imag)) < 1e-6
assert np.allclose(np.sort(full.real)[len(gap):], omega, atol=1e-7)

# Zeros of the Sternheimer determinant against the Casida energies.
n_show = 5
top = 0.5 * (omega[n_show - 1] + omega[n_show])
scan = np.linspace(1e-3, top, 900)
values = [regular_determinant(well, gap, w) for w in scan]
roots = np.array([
    brentq(lambda w: regular_determinant(well, gap, w),
           scan[i], scan[i + 1], xtol=1e-13)
    for i in range(len(scan) - 1) if values[i] * values[i + 1] < 0])
assert len(roots) == n_show
root_error = np.max(np.abs(roots - omega[:n_show]))
assert root_error < 1e-8
w_drive = 0.3
assert np.isclose(regular_determinant(well, gap, w_drive),
                  np.prod((omega**2 - w_drive**2) / gap**2), rtol=1e-7)

# Orbitals from the linear solves satisfy the two coupled matrix equations.
n1, v1 = driven_response(well, w_drive, x)
occupied = orbital[:, :N_OCC]
project_empty = identity - occupied @ occupied.T
parts = {}
norms = {}
for sign in (1, -1):
    solved = [np.linalg.solve(h - (energy[k] + sign * w_drive) * identity,
                              -project_empty @ (v1 * orbital[:, k]))
              for k in range(N_OCC)]
    parts[sign] = np.concatenate([orbital[:, N_OCC:].T @ u for u in solved])
    norms[sign] = np.linalg.norm(solved[-1])
x_amp, y_amp = parts[1], parts[-1]
assert np.allclose(a_matrix @ x_amp + b_matrix @ y_amp - w_drive * x_amp,
                   -dipole, atol=1e-8)
assert np.allclose(b_matrix @ x_amp + a_matrix @ y_amp + w_drive * y_amp,
                   -dipole, atol=1e-8)

# Occupied-occupied parts do not change the density.
n1_unprojected = driven_response(well, w_drive, x, project=False)[0]
projection_error = np.max(np.abs(n1 - n1_unprojected))
assert projection_error < 1e-8

# Sum over Casida modes against the Sternheimer polarizability.
alpha_drive = polarizability(well, w_drive)
alpha_bare = -dx * x @ sternheimer_chi0(well, w_drive) @ x
for z in (w_drive, 0.7 + 0.05j, 1.3 + 0.1j):
    assert np.isclose(polarizability(well, z),
                      np.sum(strength / (omega**2 - z**2)), rtol=1e-7)

# Near a Kohn-Sham difference the screened matrix element vanishes linearly.
first = np.argmin(gap)
pair_product = orbital[:, N_OCC] * orbital[:, N_OCC - 1]
screening = []
for offset in (1e-3, 1e-4):
    screened = driven_response(well, gap[first] + offset, x)[1]
    screening.append(pair_product @ screened / dipole[first])
assert abs(screening[0] / screening[1] / 10 - 1) < 0.2
w_near = gap[first] + 1e-4
alpha_near = polarizability(well, w_near)
alpha_bare_near = -dx * x @ sternheimer_chi0(well, w_near) @ x
assert np.isclose(alpha_near, np.sum(strength / (omega**2 - w_near**2)),
                  rtol=1e-6)

# ---------------- nonlinear real-time propagation after a kick -------------
dt, n_steps, kick = 0.02, 8000, 1e-3
t_energy, t_vector = np.linalg.eigh(kinetic)
kinetic_step = (t_vector * np.exp(-1j * dt * t_energy)) @ t_vector.T


def propagate(strength_of_kick):
    psi = occupied * np.exp(-1j * strength_of_kick * x)[:, None]
    half = np.exp(-0.5j * dt * (v_well + hxc_potential(density)))[:, None]
    signal = np.empty(n_steps + 1)
    signal[0] = -dx * np.sum(x * density)
    for step in range(1, n_steps + 1):
        psi = kinetic_step @ (half * psi)
        rho = 2 * np.sum(psi.real**2 + psi.imag**2, axis=1) / dx
        half = np.exp(-0.5j * dt * (v_well + hxc_potential(rho)))[:, None]
        psi = half * psi
        signal[step] = -dx * np.sum(x * rho)
    return signal


time = dt * np.arange(n_steps + 1)
induced = (propagate(kick) - propagate(-kick)) / (2 * kick)
time_results = []
for z in (0.5 + 0.1j, 1.0 + 0.1j):
    from_time = simpson(induced * np.exp(1j * z * time), x=time)
    from_pair = polarizability(well, z)
    # Time-step error is second order in dt, amplified near resonances.
    assert abs(from_time - from_pair) < 2e-3 * abs(from_pair)
    time_results.append((z, from_time, from_pair))

# ---------------- harmonic trap: dark modes --------------------------------
trap = ground_state(0.5 * x**2)
trap_gap, _, _, trap_omega, trap_strength = casida(trap)
bright = np.argmax(trap_strength)
assert abs(trap_omega[bright] - 1) < 1e-6
assert abs(trap_strength[bright] - N_EL) < 1e-5
dark = np.flatnonzero(trap_strength < 1e-6)[0]
w_dark = trap_omega[dark]
alpha_dark = polarizability(trap, w_dark + 1e-4)
alpha_rigid = N_EL / (1 - (w_dark + 1e-4) ** 2)
assert np.isclose(alpha_dark, alpha_rigid, rtol=1e-5)
assert (regular_determinant(trap, trap_gap, w_dark - 1e-4)
        * regular_determinant(trap, trap_gap, w_dark + 1e-4)) < 0

# ---------------- printed results ------------------------------------------
print(f"grid spacing {dx} bohr, points {n_grid}, electrons {N_EL}")
for i in range(4):
    print(f"well: orbital energy {i + 1} = {energy[i]:.6f} hartree")
print("lowest Kohn-Sham differences (hartree):",
      " ".join(f"{g:.6f}" for g in np.sort(gap)[:n_show]))
print("mode: Casida, Sternheimer zero (hartree); Casida (eV); strength f")
for i in range(n_show):
    print(f"{i + 1}: {omega[i]:.6f} {roots[i]:.6f}; "
          f"{omega[i] * HARTREE_EV:.4f}; {strength[i]:.6f}")
print(f"largest difference of the two = {root_error:.1e} hartree")
print(f"sum of all strengths f = {strength.sum():.6f}")
k_first = k_matrix[first, first]
print(f"lowest transition: K = {k_first:.6f} hartree")
print("single-transition estimate sqrt(D^2+4DK) = "
      f"{np.sqrt(gap[first]**2 + 4 * gap[first] * k_first):.6f} hartree")
print(f"drive frequency = {w_drive} hartree")
print(f"norm of upper-orbital phi+ = {norms[1]:.6f} a.u. per unit field")
print(f"norm of upper-orbital phi- = {norms[-1]:.6f} a.u. per unit field")
print(f"alpha, fixed potential = {alpha_bare:.6f} a.u.")
print(f"alpha, self-consistent = {alpha_drive:.6f} a.u.")
print(f"density change without projector = {projection_error:.1e} a.u.")
print("v1/v matrix element at lowest D + 1e-3 hartree = "
      f"{screening[0]:.3e}")
print("v1/v matrix element at lowest D + 1e-4 hartree = "
      f"{screening[1]:.3e}")
print(f"alpha at D + 1e-4, fixed potential = {alpha_bare_near:.4e} a.u.")
print(f"alpha at D + 1e-4, self-consistent = {alpha_near:.6f} a.u.")
print(f"real time: step {dt} a.u., length {time[-1]:.0f} a.u., kick {kick}")
for z, from_time, from_pair in time_results:
    print(f"z = {z:.1f} hartree: alpha from time = {from_time:.5f} a.u.")
    print(f"   alpha from Sternheimer pair = {from_pair:.5f} a.u.")
print(f"trap: lowest Kohn-Sham difference = {trap_gap.min():.6f} hartree")
print(f"trap: bright Casida energy = {trap_omega[bright]:.6f} hartree")
print(f"trap: bright strength f = {trap_strength[bright]:.6f}")
print(f"trap: a dark Casida energy = {w_dark:.6f} hartree")
print(f"trap: alpha at dark energy + 1e-4 = {alpha_dark:.6f} a.u.")
print(f"trap: rigid-motion value there = {alpha_rigid:.6f} a.u.")
print("OK")
```

Output:

```
grid spacing 0.25 bohr, points 65, electrons 4
well: orbital energy 1 = 2.602925 hartree
well: orbital energy 2 = 3.098174 hartree
well: orbital energy 3 = 3.860591 hartree
well: orbital energy 4 = 4.761110 hartree
lowest Kohn-Sham differences (hartree): 0.762417 1.257666 1.662936 2.158185 2.674951
mode: Casida, Sternheimer zero (hartree); Casida (eV); strength f
1: 0.917297 0.917297; 24.9609; 3.793724
2: 1.325803 1.325803; 36.0769; 0.075711
3: 1.738768 1.738768; 47.3143; 0.011767
4: 2.181873 2.181873; 59.3718; 0.051009
5: 2.692952 2.692952; 73.2789; 0.065470
largest difference of the two = 2.4e-13 hartree
sum of all strengths f = 4.000000
lowest transition: K = 0.086265 hartree
single-transition estimate sqrt(D^2+4DK) = 0.918890 hartree
drive frequency = 0.3 hartree
norm of upper-orbital phi+ = 1.577695 a.u. per unit field
norm of upper-orbital phi- = 0.688137 a.u. per unit field
alpha, fixed potential = 7.749944 a.u.
alpha, self-consistent = 5.118305 a.u.
density change without projector = 1.3e-13 a.u.
v1/v matrix element at lowest D + 1e-3 hartree = -5.919e-03
v1/v matrix element at lowest D + 1e-4 hartree = -5.884e-04
alpha at D + 1e-4, fixed potential = -2.4705e+04 a.u.
alpha at D + 1e-4, self-consistent = 14.682569 a.u.
real time: step 0.02 a.u., length 160 a.u., kick 0.001
z = 0.5+0.1j hartree: alpha from time = 6.21275+1.02431j a.u.
   alpha from Sternheimer pair = 6.21280+1.02439j a.u.
z = 1.0+0.1j hartree: alpha from time = -8.95754+12.25231j a.u.
   alpha from Sternheimer pair = -8.95789+12.24930j a.u.
trap: lowest Kohn-Sham difference = 0.838098 hartree
trap: bright Casida energy = 1.000000 hartree
trap: bright strength f = 4.000000
trap: a dark Casida energy = 1.636369 hartree
trap: alpha at dark energy + 1e-4 = -2.383748 a.u.
trap: rigid-motion value there = -2.383748 a.u.
OK
```
